# Doherty efficiency dip: a wrong attempt with power in place of voltage, and its repair

**The first calculation on this page is wrong.** It puts normalized output power into a formula written for normalized output voltage. It predicts an efficiency of 28.5 % at the dip between the two Doherty peaks, where the model gives 59.0 %.

## Setting and conventions

We model an asymmetric GaN Doherty stage whose peaking transistor turns on at a back-off of $B$ = 9.5 dB from full output. The results hold under these premises:

- The main and peaking transistors are ideal current sources on a common supply $V_{DD}$. The knee voltage is zero, so each drain voltage amplitude may reach $V_{DD}$.
- A transistor that is on carries a half-sine current (class B). All harmonics are short-circuited.
- The main transistor feeds the load $R_L$ through a lossless quarter-wave line of impedance $Z_0$. The peaking transistor feeds the load directly, in phase with the load voltage.
- The peaking current is zero up to the transition. Above it, the peaking current is set to hold the main voltage amplitude at $V_{DD}$.

We take an assumed supply $V_{DD}$ = 50 V and an assumed load $R_L$ = 10 Ω. No measured property of GaN enters, so all numbers belong to the model.

Phasors are peak amplitudes with time factor $e^{j\omega t}$. Full output means a load voltage amplitude $V_L=V_{DD}$, which gives $P_{\max}=V_{DD}^2/(2R_L)$ = 125 W. For output power $P$ we write $p=P/P_{\max}$, and the back-off in dB is $-10\log_{10}p$. The transition lies at $p=q=10^{-B/10}$. Efficiency means drain efficiency, $\eta=P/P_{dc}$.

The formula at stake, derived below, is

$$
\eta=\frac{\pi}{4}\times
\begin{cases}
\dfrac{x}{b}, & 0<x\le b,\\
\dfrac{x^2}{(1+b)x-b}, & b\le x\le 1,
\end{cases}
\tag{1}
$$

with $0<b<1$ and a minimum between the peaks at

$$
x_d=\frac{2b}{1+b},\qquad \eta_d=\frac{\pi b}{(1+b)^2}. \tag{2}
$$

## The wrong attempt

The subscript $w$ marks the wrong results.

**Step 1 (wrong).** "$x$ is the normalized output and $b$ is its value at the transition, so $x=p$ and $b=q$." This sets $b$ to 0.112.

**Step 2.** Substitution in (1) gives

$$
\eta_w=\frac{\pi}{4}\frac{p}{q}\quad(p\le q),\qquad
\eta_w=\frac{\pi}{4}\frac{p^2}{(1+q)p-q}\quad(p\ge q).
$$

**Step 3.** By (2), the dip lies at $p=2q/(1+q)$ = 0.202, a back-off of 6.95 dB.

**Wrong answer.** The efficiency at the dip is $\pi q/(1+q)^2$ = 28.5 %.

## The symptom

Checking the peaks does not expose the mistake. At both $p=q$ and $p=1$, Step 2 returns $\pi/4$, or 78.5 %, so the curve peaks at the intended back-offs.

The supply power does expose it. Below the transition, Step 2 implies

$$
P_{dc,w}=\frac{pP_{\max}}{\eta_w}=\frac{4}{\pi}\,qP_{\max}.
$$

This is a constant 17.9 W, which persists as the output goes to zero. But the mean of a half-sine current is proportional to its amplitude, so a class B stage draws no supply power in the limit of zero drive. With the peaking transistor off, the main transistor sees a fixed resistance, and its supply power must fall as $\sqrt p$. The constant supply power contradicts the class B premise.

## The faulty line

The fault is in Step 1. In (1), $x$ is the normalized load **voltage**, $x=V_L/V_{DD}$. Since $P=V_L^2/(2R_L)$, the line should read

$$
x=\sqrt p,\qquad b=\sqrt q=10^{-B/20}.
$$

The correct transition point is $b$ = 0.335. Step 1 replaced $x$ by $x^2$ and $b$ by $b^2$. The conditions $x=b$ and $x=1$ survive squaring, which is why the check of the peaks passed.

## The mended derivation

**Supply current.** A half sine of crest $I_c$ has mean $I_c/\pi$ and fundamental amplitude $I_c/2$. Its mean is therefore $2/\pi$ times its fundamental. With fundamental amplitudes $I_m$ (main) and $I_p$ (peaking),

$$
P_{dc}=\frac{2}{\pi}V_{DD}\,(I_m+I_p). \tag{3}
$$

**Quarter-wave line.** Take the load voltage as real, and let $I_t$ be the current that the line delivers to the load node. At the main transistor the voltage phasor is $jZ_0I_t$ and the current phasor is $jV_L/Z_0$. The two are in phase, and the amplitudes obey

$$
V_m=Z_0I_t,\qquad I_m=\frac{V_L}{Z_0},\qquad I_t+I_p=\frac{V_L}{R_L}.
$$

The last relation is Kirchhoff's current law at the load node.

**Below the transition.** With $I_p=0$, the main voltage is $V_m=xV_{DD}Z_0/R_L$. It reaches $V_{DD}$ at $x=b$ if $Z_0=R_L/b$, here 29.9 Ω. In both ranges, then,

$$
I_m=bx\,\frac{V_{DD}}{R_L}.
$$

Equation (3) gives $P_{dc}=(4/\pi)\,bx\,P_{\max}$, which vanishes with the drive as required. Dividing $P=x^2P_{\max}$ by it gives the first branch of (1).

**Above the transition.** Holding $V_m=V_{DD}$ fixes $I_t=bV_{DD}/R_L$. The peaking transistor supplies the rest of the load current:

$$
I_p=(x-b)\frac{V_{DD}}{R_L},\qquad
P_{dc}=\frac{4}{\pi}\left[(1+b)x-b\right]P_{\max}.
$$

Dividing $x^2P_{\max}$ by this supply power gives the second branch of (1).

**The dip.** On the second branch,

$$
\frac{d\eta}{dx}=\frac{\pi}{4}\,\frac{x\left[(1+b)x-2b\right]}{\left[(1+b)x-b\right]^2}.
$$

The slope changes from negative to positive at $x_d=2b/(1+b)$, which lies between $b$ and 1. There the denominator in (1) equals $b$, so $\eta_d=(\pi/4)x_d^2/b=\pi b/(1+b)^2$. This proves (2).

**Correct answer.** The dip lies at $x_d$ = 0.502, a back-off of $-20\log_{10}x_d$ = 5.99 dB, and its efficiency is **59.0 %**.

## Size of the error

The wrong minimum is too low by 30.6 percentage points and lies 0.96 dB too far into back-off. The table compares the two curves at equal output power.

| Back-off (dB) | Correct $\eta$ (%) | Wrong $\eta_w$ (%) | $\eta_w-\eta$ (points) |
|---|---|---|---|
| 20 | 23.4 | 7.0 | -16.4 |
| 15 | 41.7 | 22.1 | -19.6 |
| 9.5 (transition) | 78.5 | 78.5 | 0 |
| 6.95 (wrong dip) | 59.9 | 28.5 | -31.4 |
| 5.99 (correct dip) | 59.0 | 29.7 | -29.4 |
| 3 | 64.5 | 44.3 | -20.2 |
| 0 (full output) | 78.5 | 78.5 | 0 |

**Sign.** With $x$ and $b$ as voltage ratios, $\eta_w/\eta=x/b$ below the transition. Above it,

$$
1-\frac{\eta_w}{\eta}=\frac{(1-x)(x-b)\left[(1+b)x+b\right]}{(1+b^2)x^2-b^2}.
$$

Every factor is positive for $b<x<1$, and the denominator exceeds $b^4$. The slip therefore understates the efficiency at every nonzero output other than the two peaks.

**Heat.** The network is lossless, so the transistors together dissipate $P(1/\eta-1)$. At the correct dip the output is 31.5 W and the dissipation is 21.8 W. The wrong curve gives 74.6 W at the same output, too high by a factor of 3.4.

**Transistor sizing.** At $x=1$ the currents are $I_m$ = 1.67 A and $I_p$ = 3.33 A, in the ratio $I_p/I_m=(1-b)/b$ = 1.99. Step 1 would call for $(1-q)/q$ = 7.91. A stage designed for that ratio has its transition at the voltage ratio $x=q$, a back-off of $2B$ = 19.0 dB instead of the intended 9.5 dB.